# Extracting a Remote-Charge Mobility by Matthiessen Subtraction: test program

```python
# Result under test: for nondegenerate 2D electrons with channel lifetime T
# and remote-charge lifetime T*x, x = E/kT, Matthiessen subtraction gives
# mu_ext/mu_c = 1/(1/(e*E1(1)) - 1), near 1.48, while the true value is 2.
# mu_c = e*T/m is the channel mobility; E1 is the exponential integral.
# "a" is the remote strength: remote lifetime = T*x/a.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import exp1


def average(lifetime):
    return quad(lambda x: x * lifetime(x) * np.exp(-x), 0, np.inf,
                epsabs=1e-12, epsrel=1e-10, limit=200)[0]


def total_formula(a):
    return 1 - a + a**2 * np.exp(a) * exp1(a)


def subtract(total, channel=1.0):
    return 1 / (1 / total - 1 / channel)


# --- Main result: quadrature against closed forms ---
channel = average(lambda x: 1.0)
remote = average(lambda x: x)
total = average(lambda x: 1 / (1 + 1 / x) if x > 0 else 0.0)
extracted = subtract(total, channel)
closed = 1 / (1 / (np.e * exp1(1.0)) - 1)
assert abs(channel - 1) < 1e-9 and abs(remote - 2) < 1e-9
assert abs(total - np.e * exp1(1.0)) < 1e-9
assert abs(extracted - closed) < 1e-8 and abs(extracted - 1.48) < 0.005

# --- Velocity correlation: isotropic scattering, two competing clocks ---
# Thermal velocities are Gaussian; correlation ends at the first collision.
rng = np.random.default_rng(7)
samples = 4_000_000
vx, vy = rng.standard_normal((2, samples))
energy = (vx**2 + vy**2) / 2
flight = np.minimum(rng.exponential(size=samples),
                    energy * rng.exponential(size=samples))
correlation = vx**2 * flight
monte_carlo = correlation.mean()
mc_error = correlation.std() / np.sqrt(samples)
assert abs(monte_carlo - total) < 5 * mc_error
assert mc_error < 0.002

# --- Other remote strengths, both limits, and recovery of the strength ---
for a in (0.1, 0.5, 1.0, 3.0, 10.0):
    direct = average(lambda x: x / (a + x))
    assert abs(direct - total_formula(a)) < 1e-8
weak_ratio = subtract(average(lambda x: x / (1e-3 + x))) * 1e-3 / 2
strong_ratio = subtract(average(lambda x: x / (1e3 + x))) * 1e3 / 2
assert abs(weak_ratio - 0.5) < 0.01 and abs(strong_ratio - 1) < 0.01
recovered = brentq(lambda a: total_formula(a) - total, 0.01, 20)
assert abs(recovered - 1) < 1e-6

# --- Energy grid for modified lifetimes; x = u^2 resolves low energy ---
du = 7 / 10000
u = (np.arange(10000) + 0.5) * du
x = u**2
dx = 2 * u * du
boltzmann = x * np.exp(-x) * dx


def mobilities(tau_c, tau_r, weight=boltzmann):
    both = np.sum(weight / (1 / tau_c + 1 / tau_r))
    only_c = np.sum(weight * tau_c)
    only_r = np.sum(weight * tau_r)
    return subtract(both, only_c), only_r


one = np.ones_like(x)
base = mobilities(one, x)
assert abs(base[0] - extracted) < 1e-5 and abs(base[1] - 2) < 1e-5
for p in (0.0, 0.5, 1.0, 1.5):
    for q in (0.0, 0.5, 1.0, 1.5):
        ext, true = mobilities(x**p, 0.7 * x**q)
        if p == q:
            assert abs(ext / true - 1) < 1e-9
        else:
            assert ext < true

# --- Example inputs: rough values for a thin silicon film ---
temperature = 300.0
mu_c = 600.0             # cm2/Vs
mass_ratio = 0.19        # in-plane mass, lowest valley pair
heavy_ratio = 0.916      # longitudinal valley mass
film = 3e-9              # m
density = 1e15           # m^-2
distance = 2.5e-9        # m, charge to middle of film
eps_ratio = 7.8          # mean of film and oxide permittivity
phonon_energy = 0.060    # eV
phonon_coupling = 1.0    # optical relative to acoustic coupling
mass = mass_ratio * sc.m_e
kT = sc.k * temperature
lifetime = mu_c * 1e-4 * mass / sc.e
eps = eps_ratio * sc.epsilon_0

# --- Golden-rule remote rate per unit charge density ---
# The golden rule needs pi*s << 1, where s = e^2/(4*pi*eps*hbar*v).
# In this film s = 1.28 at E = kT, so its values are only a rough guide.
# Exact scattering by bare charge in the plane needs about four times the
# charge density, and its lifetime is not linear in energy. For distant,
# screened charge the density and the mobilities shift too, by amounts that
# depend on whether the charge repels or attracts electrons.
nodes, node_weights = np.polynomial.legendre.leggauss(80)
theta = np.pi * (nodes + 1) / 2
theta_weights = np.pi * node_weights / 2


def rate_per_density(energy_ratio, setback, screening):
    k = np.sqrt(2 * mass * kT * np.atleast_1d(energy_ratio)) / sc.hbar
    q = 2 * k[:, None] * np.sin(theta / 2)
    potential = sc.e**2 * np.exp(-q * setback) / (2 * eps * (q + screening))
    angular = (potential**2 * (1 - np.cos(theta))) @ theta_weights
    return mass / (np.pi * sc.hbar**3) * angular


test_x = np.array([0.2, 1.0, 4.0])
linear_law = sc.e**4 / (16 * sc.hbar * eps**2 * test_x * kT)
assert np.allclose(rate_per_density(test_x, 0, 0), linear_law, rtol=1e-9)

q_screen = sc.e**2 * density / (2 * eps * kT)


def remote_case(setback, screening):
    at_kT = rate_per_density(1.0, setback, screening)[0]
    tau = at_kT / rate_per_density(x, setback, screening)
    needed_density = 1 / (lifetime * at_kT)
    return mobilities(one, tau), needed_density * 1e-4


plain_case, charge_plain = remote_case(0, 0)
far_case, charge_far = remote_case(distance, 0)
screen_case, charge_screen = remote_case(0, q_screen)
full_case, charge_full = remote_case(distance, q_screen)
assert abs(plain_case[0] - extracted) < 1e-5

# --- Fermi statistics at the same density, two valleys and two spins ---
band_density = 2 * mass * kT / (np.pi * sc.hbar**2)
eta = np.log(np.expm1(density / band_density))
fermi = 1 / (np.exp(x - eta) + 1)
fermi_weight = x * fermi * (1 - fermi) * dx / np.sum(fermi * dx)
assert abs(np.sum(fermi_weight) - 1) < 1e-5
fermi_case = mobilities(one, x, fermi_weight)

# --- Optical-phonon step in the channel rate, same channel mobility ---
step = phonon_energy * sc.e / kT
phonons = 1 / np.expm1(step)
channel_rate = 1 + phonon_coupling * (phonons + (phonons + 1) * (x > step))
tau_step = 1 / channel_rate
tau_step /= np.sum(boltzmann * tau_step)
phonon_case = mobilities(tau_step, x)
for case in (far_case, screen_case, full_case, fermi_case, phonon_case):
    assert case[0] < case[1]

# --- Hotter device: channel lifetime falls as 1/temperature ---
hot = 400.0
hot_a = (temperature / hot)**2
hot_mu_c = mu_c * temperature / hot
hot_ext = hot_mu_c * subtract(total_formula(hot_a))
hot_true = hot_mu_c * 2 / hot_a
hot_direct = mu_c * average(lambda y: y * hot / temperature)
assert abs(hot_true - hot_direct) < 1e-5

# --- Subbands of a hard-wall film; both valley families ---
levels = np.arange(1, 9)**2
well = (np.pi * sc.hbar / film)**2 / (2 * sc.m_e)
pair = well * levels / heavy_ratio
four = well * levels / mass_ratio
pair_pop = 2 * mass_ratio * np.exp(-(pair - pair[0]) / kT)
four_mass = np.sqrt(mass_ratio * heavy_ratio)
four_pop = 4 * four_mass * np.exp(-(four - pair[0]) / kT)
population = pair_pop.sum() + four_pop.sum()
lowest_share = pair_pop[0] / population
four_share = four_pop.sum() / population
assert lowest_share > 0.95

# --- Collisional broadening and states with k times free path below one ---
broadening = 2 * sc.hbar / lifetime
k_path = 2 * x * kT * lifetime * x / (1 + x) / sc.hbar
current = boltzmann * x / (1 + x)
poor_share = current[k_path < 1].sum() / current.sum()
k_path_kT = 2 * kT * lifetime / 2 / sc.hbar


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def show_case(label, case):
    print(f"{label}, extracted / true: {mu_c * case[0]:.0f} / "
          f"{mu_c * case[1]:.0f} cm2/Vs")


print("Mobilities in units of the channel mobility")
show("E1(1)", exp1(1.0), digits=6)
show("total", total, digits=6)
show("total from random flights", monte_carlo)
show("standard error of random flights", mc_error, digits=2)
show("total predicted by Matthiessen rule", 1 / (1 + 1 / remote))
show("true remote", remote)
show("extracted remote", extracted, digits=5)
show("extracted / true", extracted / remote)
show("inferred / true charge density", remote / extracted)
show("extracted / true at a = 0.001", weak_ratio)
show("extracted / true at a = 1000", strong_ratio)
show("strength a recovered from total", recovered)
print("Silicon film example, rough inputs")
show("temperature", temperature, "K")
show("thermal energy kT", kT / sc.e * 1e3, "meV")
show("in-plane mass", mass_ratio, "electron masses")
show("longitudinal mass", heavy_ratio, "electron masses")
show("film thickness", film * 1e9, "nm")
show("electron density", density * 1e-4, "cm^-2")
show("channel mobility", mu_c, "cm2/Vs")
show("channel lifetime T", lifetime * 1e15, "fs")
show("total mobility", mu_c * total, "cm2/Vs")
show("extracted remote mobility", mu_c * extracted, "cm2/Vs")
show("true remote mobility", mu_c * remote, "cm2/Vs")
print("Neglected effects (golden-rule rates, inaccurate for this film)")
show("density / band density", density / band_density, digits=3)
show_case("Fermi statistics", fermi_case)
show("charge distance", distance * 1e9, "nm")
show("relative permittivity", eps_ratio)
show("screening wavenumber", q_screen * 1e-9, "nm^-1", 3)
show_case("distance only", far_case)
show_case("screening only", screen_case)
show_case("distance and screening", full_case)
show("golden-rule charge (rule fails), linear law", charge_plain, "cm^-2", 3)
show("golden-rule charge, distance and screening", charge_full, "cm^-2", 3)
show("optical phonon energy", phonon_energy * 1e3, "meV")
show("optical / acoustic coupling", phonon_coupling)
show_case("phonon step", phonon_case)
show("hot device temperature", hot, "K")
show("hot strength a", hot_a)
show("hot channel mobility", hot_mu_c, "cm2/Vs")
show("hot extracted remote mobility", hot_ext, "cm2/Vs")
show("hot true remote mobility", hot_true, "cm2/Vs")
show("lowest subband share", 100 * lowest_share, "%", 3)
show("anisotropic valley share", 100 * four_share, "%", 2)
show("broadening hbar/tau at E = kT", broadening / sc.e * 1e3, "meV", 3)
show("k times free path at E = kT", k_path_kT, digits=3)
show("mobility share with k times path < 1", 100 * poor_share, "%", 2)
print("no test failed")
```

Running it gives:

```
Mobilities in units of the channel mobility
E1(1): 0.219384
total: 0.596347
total from random flights: 0.5976
standard error of random flights: 0.00082
total predicted by Matthiessen rule: 0.6667
true remote: 2
extracted remote: 1.4774
extracted / true: 0.7387
inferred / true charge density: 1.354
extracted / true at a = 0.001: 0.5027
extracted / true at a = 1000: 0.999
strength a recovered from total: 1
Silicon film example, rough inputs
temperature: 300 K
thermal energy kT: 25.85 meV
in-plane mass: 0.19 electron masses
longitudinal mass: 0.916 electron masses
film thickness: 3 nm
electron density: 1e+11 cm^-2
channel mobility: 600 cm2/Vs
channel lifetime T: 64.82 fs
total mobility: 357.8 cm2/Vs
extracted remote mobility: 886.4 cm2/Vs
true remote mobility: 1200 cm2/Vs
Neglected effects (golden-rule rates, inaccurate for this film)
density / band density: 0.0244
Fermi statistics, extracted / true: 893 / 1207 cm2/Vs
charge distance: 2.5 nm
relative permittivity: 7.8
screening wavenumber: 0.0449 nm^-1
distance only, extracted / true: 1041 / 2084 cm2/Vs
screening only, extracted / true: 865 / 1114 cm2/Vs
distance and screening, extracted / true: 1049 / 2127 cm2/Vs
golden-rule charge (rule fails), linear law: 7.8e+10 cm^-2
golden-rule charge, distance and screening: 7.52e+11 cm^-2
optical phonon energy: 60 meV
optical / acoustic coupling: 1
phonon step, extracted / true: 717 / 1200 cm2/Vs
hot device temperature: 400 K
hot strength a: 0.5625
hot channel mobility: 450 cm2/Vs
hot extracted remote mobility: 1101 cm2/Vs
hot true remote mobility: 1600 cm2/Vs
lowest subband share: 99 %
anisotropic valley share: 0.51 %
broadening hbar/tau at E = kT: 20.3 meV
k times free path at E = kT: 2.55
mobility share with k times path < 1: 4.5 %
no test failed
```
